# Plane-Wave Computation of the TM Gap of a Rod Lattice: test program

```python
"""Plane-wave bands of a square lattice of dielectric rods in air, E along rods (TM).

Result under test: for permittivity 8.9 and radius 0.2 a, bands 1 and 2 leave a
complete TM gap near nu = 0.32 to 0.44, where nu = omega a / (2 pi c).
Equation: |k+G|^2 E_G = nu^2 sum_G' eps_(G-G') E_G', k and G in units of 2 pi/a.
M_cut: G = (m, n) with |m|, |n| <= M_cut.  Lengths are in units of a unless named.
U: share of the electric energy that lies in the rods.
"""
from functools import lru_cache
import numpy as np
import scipy.linalg as la
import scipy.sparse as sp
import scipy.sparse.linalg as sla
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import brentq
from scipy.special import j1

EPS, RADIUS = 8.9, 0.2
FILL = np.pi * RADIUS**2
GAMMA, X_POINT, M_POINT = (0.0, 0.0), (0.5, 0.0), (0.5, 0.5)


def disc_coefficient(g_norm):
    """Fourier coefficient of the function that is 1 in the rod and 0 outside."""
    x = 2 * np.pi * RADIUS * np.asarray(g_norm, dtype=float)
    safe = np.where(x == 0, 1.0, x)
    return FILL * np.where(x == 0, 1.0, 2 * j1(safe) / safe)


@lru_cache(maxsize=None)
def basis(m_cut):
    m = np.arange(-m_cut, m_cut + 1)
    g = np.array([(p, q) for p in m for q in m], dtype=float)
    diff = g[:, None, :] - g[None, :, :]
    return g, disc_coefficient(np.hypot(diff[..., 0], diff[..., 1]))


def matrices(k, m_cut, eps=EPS):
    g, rod = basis(m_cut)
    q2 = np.sum((g + np.array(k))**2, axis=1)
    return q2, np.eye(len(g)) + (eps - 1) * rod


def bands(k, m_cut, eps=EPS, count=4):
    q2, b = matrices(k, m_cut, eps)
    lam = la.eigh(np.diag(q2), b, eigvals_only=True, subset_by_index=[0, count - 1])
    return np.sqrt(np.maximum(lam, 0))


def mode(k, band, m_cut, eps=EPS):
    """Frequency, coefficients and rod energy share of one mode (band from 0)."""
    q2, b = matrices(k, m_cut, eps)
    lam, vec = la.eigh(np.diag(q2), b, subset_by_index=[band, band])
    v = vec[:, 0]
    share = eps * (v @ basis(m_cut)[1] @ v) / (v @ b @ v)
    return np.sqrt(lam[0]), v, share


def bands_inverse_eps(k, m_cut, count=2):
    """Same bands from the Fourier coefficients of 1/eps."""
    q2, b = matrices(k, m_cut, 1 / EPS)
    q = np.sqrt(q2)
    return np.sqrt(la.eigh(q[:, None] * b * q[None, :], eigvals_only=True,
                           subset_by_index=[0, count - 1]))


def zone_scan(eps, steps, m_cut=5):
    """Top of band 1 and bottom of band 2 over the irreducible triangle."""
    pts = [(0.5 * i / steps, 0.5 * j / steps)
           for i in range(steps + 1) for j in range(i + 1)]
    nu = np.array([bands(p, m_cut, eps, 2) for p in pts])
    top, bottom = np.argmax(nu[:, 0]), np.argmin(nu[:, 1])
    return nu[top, 0], nu[bottom, 1], pts[top], pts[bottom]


def grid_eps(n, sub=8):
    """Cell averages of the permittivity on an n x n real-space grid."""
    x = (np.arange(n * sub) + 0.5) / (n * sub) - 0.5
    inside = (x[:, None]**2 + x[None, :]**2 < RADIUS**2).astype(float)
    return 1 + (EPS - 1) * inside.reshape(n, sub, n, sub).mean(axis=(1, 3)).ravel()


def shift_matrix(n, phase):
    return sp.diags([np.ones(n - 1, complex), np.array([phase], complex)],
                    [1, -(n - 1)], format="csr")


def grid_bands(k, n):
    """Finite-difference bands with Bloch boundary conditions."""
    one = sp.identity(n, format="csr")
    second = []
    for comp in k:
        s = shift_matrix(n, np.exp(2j * np.pi * comp))
        second.append((s + s.conj().T - 2 * one) * n**2 / (4 * np.pi**2))
    lap = sp.kron(second[0], one) + sp.kron(one, second[1])
    w = sp.diags(1 / np.sqrt(grid_eps(n)))
    lam = sla.eigsh((-(w @ lap @ w)).tocsc(), k=6, sigma=0,
                    return_eigenvectors=False)
    return np.sqrt(np.sort(lam.real)[:4])


def grid_complex_k(nu, n, guess):
    """Complex k_x at fixed nu and k_y = 0, on a real-space grid."""
    one, s = sp.identity(n, format="csr"), shift_matrix(n, 1.0)
    d2 = (s + s.conj().T - 2 * one) * n**2 / (4 * np.pi**2)
    d1 = sp.kron((s - s.conj().T) * n / (4 * np.pi), one)
    lap = sp.kron(d2, one) + sp.kron(one, d2)
    big = sp.bmat([[None, sp.identity(n * n)],
                   [lap + nu**2 * sp.diags(grid_eps(n)), 2j * d1]], format="csc")
    vals = sla.eigs(big, k=3, sigma=guess + 0.01, return_eigenvectors=False)
    return vals[np.argmin(abs(vals - guess))]


def vector_bands(k, kz, m_cut):
    """Full vector modes (H expansion) with wavenumber kz along the rods."""
    g, _ = basis(m_cut)
    _, b = matrices(k, m_cut)
    q = np.column_stack([g + np.array(k), np.full(len(g), kz)])
    e1 = np.cross([0.0, 0.0, 1.0], q)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(q, e1) / np.linalg.norm(q, axis=1)[:, None]
    curls = np.vstack([np.cross(q, e1), np.cross(q, e2)])
    lam = la.eigvalsh((curls @ curls.T) * np.tile(la.inv(b), (2, 2)))
    return np.sqrt(np.maximum(lam, 0))


# Fourier coefficient against quadrature of its definition
for gx, gy in [(0, 0), (1, 0), (2, 1), (3, 3)]:
    direct = dblquad(lambda t, r: r * np.cos(2 * np.pi * r * (gx * np.cos(t)
                     + gy * np.sin(t))), 0, RADIUS, 0, 2 * np.pi)[0]
    assert abs(direct - disc_coefficient(np.hypot(gx, gy))) < 1e-8
spectrum = la.eigvalsh(matrices(X_POINT, 8)[1])
assert spectrum[0] > 1 - 1e-9 and spectrum[-1] < EPS + 1e-9

print(f"rod permittivity {EPS}, radius {RADIUS} a, filling fraction {FILL:.4f}")
print(f"eps matrix, 289 waves: eigenvalues {spectrum[0]:.4f} to {spectrum[-1]:.4f}")

# Basis convergence of both gap edges, for the eps and the 1/eps expansions
cuts = (4, 8, 16)
direct_edges = np.array([[bands(M_POINT, c, count=2)[0],
                          bands(X_POINT, c, count=2)[1]] for c in cuts])
inverse_edges = np.array([[bands_inverse_eps(M_POINT, c)[0],
                           bands_inverse_eps(X_POINT, c)[1]] for c in cuts])
assert np.all(np.diff(direct_edges, axis=0) < 0)
assert np.all(np.diff(inverse_edges, axis=0) < 0)
assert np.all(inverse_edges > direct_edges)


def order(edges):
    lam = edges**2
    return np.log2((lam[0] - lam[1]) / (lam[1] - lam[2]))


order_direct, order_inverse = order(direct_edges), order(inverse_edges)
for c, d, v in zip(cuts, direct_edges, inverse_edges):
    print(f"M_cut {c:2d}, {(2*c+1)**2:4d} waves: edges {d[0]:.6f} {d[1]:.6f};"
          f" with 1/eps {v[0]:.6f} {v[1]:.6f}")
print("error order in nu^2, eps expansion (lower, upper edge): "
      f"{order_direct[0]:.2f} {order_direct[1]:.2f}")
print("error order in nu^2, 1/eps expansion (lower, upper edge): "
      f"{order_inverse[0]:.2f} {order_inverse[1]:.2f}")
# wide limits: the disc coefficients oscillate with the cutoff
assert np.all((order_direct > 2.2) & (order_direct < 3.8))
assert np.all((order_inverse > 0.5) & (order_inverse < 1.5))
low, high = direct_edges[-1]
shift = direct_edges[1] - direct_edges[2]
print(f"edge shift from M_cut 8 to 16: {shift[0]:.1e} {shift[1]:.1e}")

# Independent real-space bands, extrapolated for a second-order grid error
for name, k in [("X", X_POINT), ("M", M_POINT), ("(0.3,0.1)", (0.3, 0.1))]:
    coarse, fine = grid_bands(k, 48), grid_bands(k, 96)
    extrapolated = (4 * fine - coarse) / 3
    plane = bands(k, 10)
    assert np.max(abs(extrapolated / plane - 1)) < 4e-3
    if name == "M":
        assert abs(extrapolated[0] / low - 1) < 1e-3
    if name == "X":
        assert abs(extrapolated[1] / high - 1) < 1e-3
    print(f"bands at {name}, plane waves:", *[f"{v:.4f}" for v in plane])
    print(f"bands at {name}, real-space grid:", *[f"{v:.4f}" for v in extrapolated])
print("bands at Gamma, plane waves:", *[f"{v:.4f}" for v in bands(GAMMA, 10)])

# Complete gap: scan of the irreducible triangle, then random points of full zone
scan_low, scan_high, at_low, at_high = zone_scan(EPS, 16)
assert at_low == M_POINT and at_high == X_POINT
for k in np.random.default_rng(4).uniform(-0.5, 0.5, (60, 2)):
    nu = bands(k, 5, count=2)
    assert nu[0] <= scan_low + 1e-9 and nu[1] >= scan_high - 1e-9
assert abs(low - 0.32) < 0.006 and abs(high - 0.44) < 0.006
middle = (low + high) / 2
print(f"zone scan, 153 points: band 1 top at k={at_low}, band 2 bottom at k={at_high}")
print(f"TM gap: nu = {low:.4f} to {high:.4f}, middle {middle:.4f},"
      f" width/middle {100*(high-low)/middle:.1f} %")

# Long-wave limit
mean_eps = 1 + (EPS - 1) * FILL
slow_index = 0.01 / bands((0.01, 0), 8)[0]
assert abs(slow_index / np.sqrt(mean_eps) - 1) < 1e-3
print(f"long-wave index {slow_index:.4f}, sqrt(mean eps) {np.sqrt(mean_eps):.4f}")

# Energy share and sensitivity to permittivity
shares = []
for name, k, band in [("lower", M_POINT, 0), ("upper", X_POINT, 1)]:
    nu, _, share = mode(k, band, 8)
    step = 0.01
    slope = (mode(k, band, 8, EPS + step)[0]
             - mode(k, band, 8, EPS - step)[0]) / (2 * step)
    assert abs(slope / (-nu * share / (2 * EPS)) - 1) < 1e-4
    shares.append(share)
    print(f"{name} edge: energy share in rods U = {share:.4f}, dnu/deps = {slope:.5f}")
assert shares[0] > shares[1]

# Attenuation at the middle of the gap, along Gamma-X
g, _ = basis(8)
_, b8 = matrices(GAMMA, 8)
size = len(g)
companion = np.block([[np.zeros((size, size)), np.eye(size)],
                      [middle**2 * b8 - np.diag(np.sum(g**2, axis=1)),
                       -2 * np.diag(g[:, 0])]])
kx = la.eigvals(companion)
kx = kx[(kx.imag > 1e-6) & (kx.real > 0) & (kx.real < 0.75)]
k_gap = kx[np.argmin(kx.imag)]
k_grid = (4 * grid_complex_k(middle, 72, k_gap)
          - grid_complex_k(middle, 36, k_gap)) / 3
assert abs(k_grid - k_gap) < 0.02 * k_gap.imag
decibel = 20 * np.log10(np.e) * 2 * np.pi * k_gap.imag
print(f"mid-gap k_x = {k_gap.real:.4f} + {k_gap.imag:.4f} i (2 pi/a);"
      f" grid {k_grid.real:.4f} + {k_grid.imag:.4f} i")
print(f"mid-gap attenuation along Gamma-X: {decibel:.2f} dB per row")

# Alumina rods between copper plates; material data are rough typical values
period, height, clearance = 10e-3, 3e-3, 20e-6
loss_tangent, sigma_copper = 2e-4, 5.8e7
eps_high_grade, eps_per_kelvin, warming = 9.8, 1.1e-4, 50.0
ghz = const.c / period / 1e9
print(f"example: a = {period*1e3:.0f} mm, r = {RADIUS*period*1e3:.0f} mm,"
      f" plate spacing {height*1e3:.0f} mm, c/a = {ghz:.4f} GHz")
print(f"gap: {low*ghz:.3f} to {high*ghz:.3f} GHz, middle {middle*ghz:.3f} GHz")

# Modes that vary along the rods
flat = vector_bands(X_POINT, 0.0, 5)
for nu in bands(X_POINT, 5):
    assert np.min(abs(flat - nu)) < 1e-8
kz = period / (2 * height)
points = [(1e-3, 0.0), (0.25, 0.0), X_POINT, (0.25, 0.25), M_POINT]
onset = [min(vector_bands(p, kz, c)[0] for p in points) for c in (4, 7)]
bound = const.c / (2 * height * np.sqrt(EPS)) / 1e9
assert onset[1] * ghz > bound > high * ghz
print(f"modes varying along rods: bound {bound:.2f} GHz, computed onset"
      f" {onset[1]*ghz:.1f} GHz (M_cut 4 to 7 shift {(onset[1]-onset[0])*ghz:.2f} GHz)")

# Air clearance between rod and plate: series formula against layered-guide mode
eps_clear = height / ((height - clearance) / EPS + clearance)
k0 = 2 * np.pi * middle / period


def guide_condition(index2):
    p = k0 * np.sqrt(EPS - index2)
    q = k0 * np.sqrt(index2 - 1)
    return p / EPS * np.tan(p * (height - clearance)) - q * np.tanh(q * clearance)


eps_guide = brentq(guide_condition, 7.0, EPS)
assert abs(eps_clear / eps_guide - 1) < 0.01
print(f"air clearance {clearance*1e6:.0f} um: effective eps {eps_clear:.3f},"
      f" layered guide {eps_guide:.3f}")

reference = np.array([bands(M_POINT, 8)[0], bands(X_POINT, 8)[1]])
for label, eps in [("air clearance", eps_clear), ("higher alumina grade", eps_high_grade)]:
    _, _, p_low, p_high = zone_scan(eps, 8)
    assert p_low == M_POINT and p_high == X_POINT
    moved = np.array([bands(M_POINT, 8, eps)[0], bands(X_POINT, 8, eps)[1]])
    change = (moved - reference) * ghz * 1e3
    print(f"{label}, eps {eps:.3f}: edges move {change[0]:+.0f} and {change[1]:+.0f} MHz")
thermal = -0.5 * np.array(shares) * eps_per_kelvin * warming * np.array([low, high]) * ghz
print(f"warming {warming:.0f} K at {eps_per_kelvin:.1e} per K, permittivity change alone: edges move"
      f" {thermal[0]*1e3:+.1f} and {thermal[1]*1e3:+.1f} MHz")

# Dielectric loss at the lower edge, checked with a complex permittivity
nu5, _, share5 = mode(M_POINT, 0, 5)
q2, b_loss = matrices(M_POINT, 5, EPS * (1 + 1j * loss_tangent))
lam = la.eigvals(np.diag(q2).astype(complex), b_loss)
nu_loss = np.sqrt(lam[np.argmin(abs(lam - nu5**2))])
q_complex = -nu_loss.real / (2 * nu_loss.imag)
assert abs(q_complex * share5 * loss_tangent - 1) < 1e-4
q_dielectric = 1 / (shares[0] * loss_tangent)
print(f"loss tangent {loss_tangent:.0e}: dielectric Q at lower edge {q_dielectric:.0f}")

# Wall loss at the lower edge: stored energy and surface power of the computed mode
nu8, field, _ = mode(M_POINT, 0, 8)
q2, b = matrices(M_POINT, 8)
omega = 2 * np.pi * nu8 * const.c / period
h_square = np.sum(q2 * field**2) * (2 * np.pi / period)**2 / (omega * const.mu_0)**2
energy = height / 4 * (const.epsilon_0 * (field @ b @ field) + const.mu_0 * h_square)
resistance = np.sqrt(omega * const.mu_0 / (2 * sigma_copper))
q_wall = omega * energy / (resistance * h_square)
skin = np.sqrt(2 / (omega * const.mu_0 * sigma_copper))
assert abs(q_wall * skin / height - 1) < 1e-6
print(f"copper {sigma_copper:.1e} S/m: skin depth {skin*1e6:.3f} um, wall Q {q_wall:.0f}")
q_total = 1 / (1 / q_wall + 1 / q_dielectric)
print(f"total Q at lower edge {q_total:.0f}, linewidth {low*ghz*1e3/q_total:.2f} MHz")

# Silicon rods of the same relative radius, two-dimensional model
eps_si, wavelength_nm = 12.1, 1550.0
_, _, p_low, p_high = zone_scan(eps_si, 8)
assert p_low == M_POINT and p_high == X_POINT
si_low, si_high = bands(M_POINT, 8, eps_si)[0], bands(X_POINT, 8, eps_si)[1]
si_period = wavelength_nm * (si_low + si_high) / 2
print(f"silicon rods, eps {eps_si}: gap nu = {si_low:.4f} to {si_high:.4f}")
print(f"silicon period for mid-gap at {wavelength_nm:.0f} nm: {si_period:.0f} nm,"
      f" rod radius {RADIUS*si_period:.0f} nm")
print("no test failed")
```

Printed output:

```
rod permittivity 8.9, radius 0.2 a, filling fraction 0.1257
eps matrix, 289 waves: eigenvalues 1.0000 to 8.9000
M_cut  4,   81 waves: edges 0.322505 0.442765; with 1/eps 0.345492 0.463484
M_cut  8,  289 waves: edges 0.322410 0.442550; with 1/eps 0.332953 0.454097
M_cut 16, 1089 waves: edges 0.322397 0.442523; with 1/eps 0.327653 0.448459
error order in nu^2, eps expansion (lower, upper edge): 2.88 2.97
error order in nu^2, 1/eps expansion (lower, upper edge): 1.28 0.76
edge shift from M_cut 8 to 16: 1.3e-05 2.7e-05
bands at X, plane waves: 0.2747 0.4425 0.6360 0.7723
bands at X, real-space grid: 0.2747 0.4426 0.6360 0.7722
bands at M, plane waves: 0.3224 0.5489 0.5489 0.6936
bands at M, real-space grid: 0.3224 0.5489 0.5489 0.6936
bands at (0.3,0.1), plane waves: 0.2112 0.4982 0.6202 0.7103
bands at (0.3,0.1), real-space grid: 0.2112 0.4983 0.6202 0.7103
bands at Gamma, plane waves: 0.0000 0.5823 0.6279 0.6279
zone scan, 153 points: band 1 top at k=(0.5, 0.5), band 2 bottom at k=(0.5, 0.0)
TM gap: nu = 0.3224 to 0.4425, middle 0.3825, width/middle 31.4 %
long-wave index 1.4117, sqrt(mean eps) 1.4116
lower edge: energy share in rods U = 0.9161, dnu/deps = -0.01659
upper edge: energy share in rods U = 0.3301, dnu/deps = -0.00821
mid-gap k_x = 0.5000 + 0.1343 i (2 pi/a); grid 0.5000 + 0.1343 i
mid-gap attenuation along Gamma-X: 7.33 dB per row
example: a = 10 mm, r = 2 mm, plate spacing 3 mm, c/a = 29.9792 GHz
gap: 9.665 to 13.267 GHz, middle 11.466 GHz
modes varying along rods: bound 16.75 GHz, computed onset 23.6 GHz (M_cut 4 to 7 shift 0.04 GHz)
air clearance 20 um: effective eps 8.455, layered guide 8.485
air clearance, eps 8.455: edges move +229 and +109 MHz
higher alumina grade, eps 9.800: edges move -419 and -222 MHz
warming 50 K at 1.1e-04 per K, permittivity change alone: edges move -24.3 and -12.0 MHz
loss tangent 2e-04: dielectric Q at lower edge 5458
copper 5.8e+07 S/m: skin depth 0.672 um, wall Q 4463
total Q at lower edge 2455, linewidth 3.94 MHz
silicon rods, eps 12.1: gap nu = 0.2796 to 0.4164
silicon period for mid-gap at 1550 nm: 539 nm, rod radius 108 nm
no test failed
```
